# Velocity of a step train on a vicinal wafer

A wafer cut at a small angle $\theta$ to a crystal plane carries a train of parallel steps of height $h$, separated by terraces of width

$$l=\frac{h}{\tan\theta}.$$

Atoms land on the terraces, diffuse, and either join a step or desorb. In the Burton–Cabrera–Frank (BCF) model with fast attachment, the steps advance at

$$\boxed{v=2\,\Omega\,x_s\,(F-F_{eq})\tanh\frac{l}{2x_s}},\qquad x_s=\sqrt{D\tau}.$$

This page derives the formula twice: first from the adatom concentration on a terrace, then from the fate of single atoms.

## Symbols and shared premises

- $x$ runs across the steps, which descend towards $+x$. Growth moves them towards $+x$, and $v$ is then positive.
- $n$ is the number of adatoms per terrace area.
- $F$ is the number of atoms that land and become adatoms, per terrace area and time.
- $D$ is the adatom diffusion coefficient and $\tau$ the mean time before an adatom desorbs, if no step takes it first.
- $\Omega$ is the **area** that one adatom adds to a layer of height $h$. The corresponding volume is $\Omega h$.
- $n_{eq}$ is the adatom concentration in equilibrium with the steps. The flux that maintains it against desorption is $F_{eq}=n_{eq}/\tau$.

The steps are straight, identical and equally spaced. Adatoms do not interact, and no islands nucleate on the terraces. In a compound such as GaAs, one species is taken to limit growth: each of its atoms that joins a step finds a partner of the other species there.

When every step has advanced by $l$, the surface has risen by one layer. The growth rate along the terrace normal is therefore

$$R=\frac{vh}{l}.$$

## Route 1: the concentration on a terrace

**Stationary profile.** Let the steps move so slowly that the concentration between them is the stationary one for fixed steps. Put the origin of $s$ at the middle of a terrace. Diffusion, desorption and arrival balance:

$$D\frac{d^2n}{ds^2}-\frac{n}{\tau}+F=0.$$

Fast attachment means that exchange with the step keeps the concentration at both terrace edges at its equilibrium value:

$$n(\pm l/2)=n_{eq}.$$

One particular solution is the constant $F\tau$. The homogeneous solutions are $\cosh(s/x_s)$ and $\sinh(s/x_s)$, and the equal edge values remove the odd one. Fitting the amplitude gives

$$n(s)=F\tau-(F\tau-n_{eq})\frac{\cosh(s/x_s)}{\cosh(l/2x_s)}.$$

**Flow into the steps.** The diffusive flow per unit step length into the edge at $s=l/2$ is

$$j=-D\left.\frac{dn}{ds}\right|_{l/2}=\frac{D}{x_s}(F\tau-n_{eq})\tanh\frac{l}{2x_s}.$$

Since $F\tau-n_{eq}=\tau(F-F_{eq})$ and $D\tau/x_s=x_s$, this is

$$j=x_s(F-F_{eq})\tanh\frac{l}{2x_s}.$$

The flow into the other edge is the same by symmetry. Each step borders two terraces and so receives $2j$. Each atom adds the area $\Omega$, so $v=2\Omega j$, which is the boxed formula.

### How slow must the steps be?

The stationary profile can be tested by letting the steps move. Use the coordinate $\xi=x-vt$, in which a uniformly moving train stands still. The terrace ahead of one step occupies $0<\xi<l$, and a steady concentration obeys

$$D\frac{d^2n}{d\xi^2}+v\frac{dn}{d\xi}-\frac{n}{\tau}+F=0,\qquad n(0)=n(l)=n_{eq}.$$

Set $p=v/2D$ and $q=\sqrt{p^2+1/x_s^2}$. The solution is $n=F\tau-(F\tau-n_{eq})\,g(\xi)$ with

$$g(\xi)=e^{-p\xi}\,\frac{\sinh q(l-\xi)+e^{pl}\sinh q\xi}{\sinh ql}.$$

As a step sweeps over a strip of terrace, the strip gains $1/\Omega$ crystal units per area. The adatom concentration next to the step is $n_{eq}$ both in front of it and behind it, so the swept adatoms cancel from the balance. What remains is the diffusive inflow:

$$\frac{v}{\Omega}=D\,[n'(0)-n'(l)]=2D(F\tau-n_{eq})\,q\,\frac{\cosh ql-\cosh pl}{\sinh ql}.$$

This is an implicit equation for $v$. At $p=0$ its right side reduces to $2j$. Two limits show what motion changes.

*Wide terraces,* $l\gg x_s$. The fraction tends to 1, and the right side exceeds its value for fixed steps by the factor

$$q x_s=\sqrt{1+\left(\frac{v x_s}{2D}\right)^2}.$$

The fixed-step result needs $vx_s/D\ll1$.

*Narrow terraces,* $l\ll x_s$, at a given $P=vl/D$. The right side tends to its fixed-step value, so the velocity is unchanged. The profile is not. Desorption of the excess $u=n-n_{eq}$ drops out, leaving $Du''+vu'+F-F_{eq}=0$, with the solution

$$u=\frac{F-F_{eq}}{v}\left[l\,\frac{1-e^{-v\xi/D}}{1-e^{-P}}-\xi\right].$$

The share of a step's inflow that comes from the terrace ahead is

$$\frac{Du'(0)}{(F-F_{eq})\,l}=\frac{1}{1-e^{-P}}-\frac1P=\frac12+\frac{P}{12}+\dots$$

The symmetric profile, with half the inflow from each side, needs $vl/D\ll1$.

When $l$ and $x_s$ are comparable, $pl$ and $px_s$ are small together, and the moving solution goes over into the fixed-step one. The three cases combine into

$$\frac{v\,\min(l,x_s)}{D}\ll1.$$

## Route 2: the fate of single atoms

This route solves for no concentration profile. It asks for the probability $\eta$ that an atom landing at a random place on a terrace meets a step before it desorbs.

**Survival without desorption.** Set desorption aside at first. Let $w(x,t)$ be the probability density for finding the atom at $x$, with no step met up to time $t$. The steps are at $x=0$ and $x=l$, and first contact ends the walk:

$$\frac{\partial w}{\partial t}=D\frac{\partial^2w}{\partial x^2},\qquad w(0,t)=w(l,t)=0,\qquad w(x,0)=\frac1l.$$

The sine series of the initial density contains odd $k$ alone, with coefficients $4/(\pi k l)$. Each term decays at its own rate:

$$w(x,t)=\sum_{k\ \mathrm{odd}}\frac{4}{\pi k l}\sin\frac{k\pi x}{l}\,e^{-\lambda_kt},\qquad \lambda_k=\frac{\pi^2k^2D}{l^2}.$$

Integration over the terrace gives the probability of having met no step:

$$S(t)=\sum_{k\ \mathrm{odd}}\frac{8}{\pi^2k^2}\,e^{-\lambda_kt}.$$

**Competition with desorption.** The first contact falls in the interval $dt$ with probability $-S'(t)\,dt$. Desorption strikes at the constant rate $1/\tau$ wherever the atom is, so the atom is still on the surface at time $t$ with the independent probability $e^{-t/\tau}$. Hence

$$\eta=\int_0^\infty[-S'(t)]\,e^{-t/\tau}dt=\sum_{k\ \mathrm{odd}}\frac{8}{\pi^2k^2}\,\frac{\lambda_k}{\lambda_k+1/\tau}.$$

With $z=l/2x_s$, one has $1/(\lambda_k\tau)=4z^2/(\pi^2k^2)$, and the sum becomes

$$\eta=\sum_{k\ \mathrm{odd}}\frac{8}{\pi^2k^2+4z^2}.$$

**Summing the series.** Euler's product for the hyperbolic cosine is

$$\cosh z=\prod_{k\ \mathrm{odd}}\left(1+\frac{4z^2}{\pi^2k^2}\right).$$

The derivative of its logarithm is

$$\tanh z=\sum_{k\ \mathrm{odd}}\frac{8z}{\pi^2k^2+4z^2}.$$

Comparison gives

$$\eta=\frac{\tanh z}{z}=\frac{2x_s}{l}\tanh\frac{l}{2x_s}.$$

**Atoms that leave the steps.** There is one terrace per step, so landed atoms reach each step at the rate $\eta lF$ per unit length. Steps also emit atoms. Those that return to a step cause no net change, because in a train of identical steps each one gains as many as it loses by this exchange. Let $E$ be the rate, per unit length of step, at which emitted atoms end by desorbing. Then

$$\frac v\Omega=\eta lF-E.$$

Adatoms do not interact, and emission is a property of the step at the given temperature. Therefore $E$ does not depend on $F$. At $F=F_{eq}$ the crystal is in equilibrium and $v=0$, which fixes $E=\eta lF_{eq}$. The result is

$$v=\Omega\,\eta\,l\,(F-F_{eq})=2\Omega x_s(F-F_{eq})\tanh\frac{l}{2x_s}.$$

**The slowness condition again.** The steps were held fixed during one atom's walk. The mean duration of that walk, whichever way it ends, is

$$t_a=\int_0^\infty S(t)\,e^{-t/\tau}dt=\tau(1-\eta),$$

by partial integration of the formula for $\eta$. For $l\ll x_s$ the expansion $\eta=1-z^2/3+\dots$ gives $t_a=l^2/12D$. For $l\gg x_s$, $t_a$ tends to $\tau$. The step displacement $vt_a$ must be small compared with $l$ in the first case and with $x_s$ in the second. Up to the factor 12, these are the conditions found in route 1.

## A link between the routes

Averaging the profile of route 1 over the terrace gives

$$\bar n=F\tau(1-\eta)+n_{eq}\,\eta.$$

Route 2 explains the first term: it is the arrival rate $F$ times the mean stay $t_a$ of a landed atom. The second term is the population emitted by the steps. At $F=F_{eq}$ the two add up to $n_{eq}$.

## Growth rate and miscut

Inserting $v$ into $R=vh/l$ gives

$$R=\Omega h\,(F-F_{eq})\,\eta.$$

- **Narrow terraces,** $l\ll x_s$: $\eta\to1$ and $R\to\Omega h(F-F_{eq})$. The whole excess flux condenses, and the rate does not depend on the miscut.
- **Wide terraces,** $l\gg x_s$: $\eta\to2x_s/l$ and $R\to2\Omega x_s(F-F_{eq})\tan\theta$. The rate is linear in $\tan\theta$, and so in $\theta$ at small angles. Each step collects the excess flux from a strip of width $x_s$ on either side.

The two limiting expressions are equal at $\tan\theta_c=h/2x_s$, that is, at $l=2x_s$.

## Numbers for a model wafer

Take a model (001) wafer of the GaAs kind, cut 2 degrees off and held at 870 K. Its surface parameters are assumed, so the results belong to the model:

- step height $h$ = 0.28 nm, and square surface sites of side $a$ = 0.4 nm, with $\Omega=a^2$;
- attempt rate $\nu$ = 10¹³ s⁻¹ for hops and for desorption;
- hop barrier $E_d$ = 1.3 eV and desorption energy $E_{des}$ = 1.9 eV;
- equilibrium flux $F_{eq}$ = 10¹³ cm⁻² s⁻¹.

The arriving flux is set to $F$ = 6 × 10¹⁴ cm⁻² s⁻¹. With hops at the rate $\nu e^{-E_d/k_BT}$ in each of the four directions,

$$D=a^2\nu e^{-E_d/k_BT},\qquad \frac1\tau=\nu e^{-E_{des}/k_BT},\qquad x_s=a\,e^{(E_{des}-E_d)/2k_BT}.$$

These give $D$ = 4.71 × 10⁻¹⁰ cm²/s, $\tau$ = 10.1 ms and $x_s$ = 21.9 nm. The limits cross at $\theta_c$ = 0.367 degrees. The table adds three smaller miscuts at the same flux and temperature.

| $\theta$ (degrees) | $l$ (nm) | $\eta$ | $v$ (nm/s) | $R$ (nm/s) | $v\min(l,x_s)/D$ |
|---|---|---|---|---|---|
| 2 | 8.02 | 0.989 | 7.49 | 0.261 | 0.00127 |
| 0.5 | 32.1 | 0.852 | 25.8 | 0.225 | 0.0120 |
| 0.1 | 160 | 0.272 | 41.2 | 0.0720 | 0.0191 |
| 0.02 | 802 | 0.0545 | 41.3 | 0.0144 | 0.0192 |

Full condensation of the excess flux would give $R$ = 0.264 nm/s. Between the last two rows, $R$ follows $\tan\theta$ to within a percent.

The last column stays below 1/20. For the widest terrace, the implicit equation for moving steps gives $v$ = 41.3 nm/s, against 41.3 nm/s from the boxed formula.

For $F>F_{eq}$, the concentration lies between $n_{eq}$ and $F\tau$. The fraction of sites covered by adatoms, $n\Omega$, is therefore at most $F\tau\Omega$ = 0.00974 on all four terraces.

## What each route assumes

Both routes use the shared premises listed at the top, constant $D$ and $\tau$, and uniform arrival. They differ in what they add.

| | Route 1: concentration | Route 2: single atoms |
|---|---|---|
| Object | Mean adatom concentration $n$ | Random walk of one atom |
| At the step | $n=n_{eq}$ on both sides | First contact ends the walk; later detachment counts as emission |
| Desorption | Loss term $n/\tau$ | Constant rate, independent of position and history |
| Origin of $F_{eq}$ | Edge concentration, through $n_{eq}/\tau$ | Zero velocity at equilibrium, with emission independent of $F$ |
| Slow steps | Profile is stationary between fixed steps | Steps barely move during one atom's stay |
| Mathematics | Boundary-value problem in space | Decay series in time and Euler's product |

Route 1 also supplies the profile and the correction for moving steps. Route 2 also supplies the capture probability and the mean stay of an atom. Under their premises, both give the same $v$ for any ratio $l/x_s$, provided that $v\min(l,x_s)/D\ll1$.